# Joule heat of a perfectly transmitting ballistic conductor

## Definitions and conventions

Two large electron reservoirs, a source s and a drain d, are joined by a short conductor. Their electrochemical potentials are $\mu_s$ and $\mu_d$, with

$$\mu_s-\mu_d=eV>0,\qquad e>0 .$$

Electrons flow from source to drain, and $I$ is the magnitude of the current. The energy $E$ of an electron includes its electrostatic energy. The conductor is ballistic and coherent, so an electron crosses it at fixed $E$. Interactions enter only through the average potential. $\tau(E)$ is the transmission probability summed over the modes of one spin direction, taken at the actual bias. One perfect mode has $\tau=1$.

The heat given to a reservoir needs a definition, because the reservoir exchanges particles as well as energy. Let its energy change by $dU$ and its electron number by $dN$. At zero temperature the ground-state energy of a large reservoir changes by $\mu\,dN$. What remains after relaxation at fixed particle number is therefore

$$dQ=dU-\mu\,dN .\tag{1}$$

At a finite temperature $T$ the entropy $S$ of the reservoir obeys $dU=T\,dS+\mu\,dN$, so (1) is then the heat $T\,dS$.

The external circuit removes electrons from the drain at $\mu_d$ and supplies them to the source at $\mu_s$. By (1) this exchange carries no heat. The voltage source does work $eV$ on each electron it lifts, so it supplies the power $IV$.

The question is where this power goes if nothing in the conductor scatters an electron.

## The contribution of one electron

Let one electron of energy $E$, with $\mu_d<E<\mu_s$, cross from source to drain.

**In the drain**, $dU=E$ and $dN=1$, so (1) gives

$$q_d=E-\mu_d .$$

The electron arrives above the filled states and releases this energy as it relaxes.

**In the source**, $dU=-E$ and $dN=-1$, so

$$q_s=-E+\mu_s=\mu_s-E .$$

The electron leaves an empty state below $\mu_s$. Electrons from higher states fall into it, and the energy released as the hole rises to $\mu_s$ is $\mu_s-E$.

**In the conductor** nothing is released, because the electron leaves with the energy it had on entry. The sum is

$$q_s+q_d=(\mu_s-E)+(E-\mu_d)=eV ,\tag{2}$$

whatever the value of $E$. The energy $E$ decides how the heat is divided and has no influence on the total. An electron near $\mu_s$ heats mainly the drain, and one near $\mu_d$ heats mainly the source.

A reflected electron returns to its own reservoir at the same energy. There $dU=dN=0$, and it deposits nothing. Elastic backscattering thus lowers the number of crossings without adding a separate source of heat.

## The number of electrons that cross

In a mode of length $L$ the wave numbers are spaced by $2\pi/L$. The density of states per unit length and spin in an interval $dk$ is $dk/2\pi$. These electrons move at $v=(1/\hbar)\,dE/dk$, so their flow is

$$v\,\frac{dk}{2\pi}=\frac{1}{\hbar}\frac{dE}{dk}\frac{dk}{2\pi}=\frac{dE}{h}.$$

The velocity has cancelled. Fast states are sparse in energy and slow states are dense, so each energy interval carries the same flow.

States that start in the source are occupied with probability $f_s(E)$, and those that start in the drain with $f_d(E)$. The summed transmission is the same in both directions. Otherwise, equal occupations would produce a net flow at energy $E$, although unitary scattering maps equally filled incoming modes onto equally filled outgoing ones. With a factor 2 for spin,

$$I=\frac{2e}{h}\int\tau(E)\,[f_s(E)-f_d(E)]\,dE .\tag{3}$$

At zero temperature the bracket is 1 between $\mu_d$ and $\mu_s$ and 0 elsewhere. For constant $\tau$,

$$I=\frac{2e}{h}\,\tau\,eV=\frac{2e^2}{h}\,\tau V .\tag{4}$$

A perfect mode has the resistance $h/2e^2$. This resistance measures how few modes connect two reservoirs that contain many. With $M$ perfect modes it is $h/(2e^2M)$, and the total heat at fixed current is

$$IV=\frac{h}{2e^2M}\,I^2 .$$

It tends to zero as $M$ grows, because a given current then needs a smaller voltage. Perfect transmission removes backscattering, but a finite number of modes still needs a voltage to carry a current.

## The two heats, added up

Each net crossing is weighted by $q_s$ or $q_d$. A crossing from drain to source reverses both signs, which the difference of occupations already includes. Hence

$$Q_s=\frac{2}{h}\int(\mu_s-E)\,\tau\,(f_s-f_d)\,dE,\tag{5}$$

$$Q_d=\frac{2}{h}\int(E-\mu_d)\,\tau\,(f_s-f_d)\,dE,\tag{6}$$

where $Q$ now denotes heat per time. Adding them and using (3),

$$Q_s+Q_d=\frac{2}{h}\,eV\int\tau\,(f_s-f_d)\,dE=IV .\tag{7}$$

The total holds for any $\tau(E)$ within this elastic model. The conductor's share is zero.

Now take zero temperature and constant $\tau$. With $x=E-\mu_d$, the drain receives

$$Q_d=\frac{2\tau}{h}\int_0^{eV}x\,dx=\frac{2\tau}{h}\frac{(eV)^2}{2}=\frac{\tau}{h}(eV)^2 .$$

In the source $\mu_s-E=eV-x$, so

$$Q_s=\frac{2\tau}{h}\int_0^{eV}(eV-x)\,dx=\frac{2\tau}{h}\left[(eV)^2-\frac{(eV)^2}{2}\right]=\frac{\tau}{h}(eV)^2 .$$

From (4), $IV=2\tau(eV)^2/h$. Therefore

$$Q_s=Q_d=\frac{IV}{2}.\tag{8}$$

The crossing electrons are spread evenly over the window. On average they arrive $eV/2$ above $\mu_d$ and leave holes $eV/2$ below $\mu_s$. The value of $\tau$ cancels from the division, so a partly transmitting conductor also obeys (8) if its transmission is constant.

## What an energy-dependent transmission adds

Let $\bar E=(\mu_s+\mu_d)/2$. Subtracting (5) from (6), the weight is $E-\mu_d-\mu_s+E=2(E-\bar E)$, and

$$Q_d-Q_s=\frac{4}{h}\int(E-\bar E)\,\tau\,(f_s-f_d)\,dE .\tag{9}$$

At zero temperature the heats are equal if and only if the first moment of $\tau$ about the middle of the window vanishes. Constant transmission is sufficient. If $\tau$ rises with energy, the drain receives more.

**Weak slope.** Write $\tau=\bar\tau+\tau'y$ with $y=E-\bar E$. The constant part gives an odd integrand and drops out:

$$Q_d-Q_s=\frac{4\tau'}{h}\int_{-eV/2}^{eV/2}y^2\,dy=\frac{4\tau'}{h}\frac{(eV)^3}{12}=\frac{\tau'(eV)^3}{3h}.$$

The slope does not change the current, so $IV=2\bar\tau(eV)^2/h$ and

$$\frac{Q_d-Q_s}{IV}=\frac{\tau'eV}{6\bar\tau}.\tag{10}$$

The imbalance is small at small bias, which is why (8) is also the leading low-bias result for a smooth, nonzero $\tau$ at zero temperature.

**Sharp threshold.** Suppose a mode transmits perfectly above a threshold and not at all below it, and that the upper fraction $w$ of the window is open. The current is proportional to $w\,eV$. The holes have depths from 0 to $w\,eV$, with mean $w\,eV/2$. Hence

$$\frac{Q_s}{IV}=\frac{w}{2},\qquad \frac{Q_d}{IV}=1-\frac{w}{2}.\tag{11}$$

For $w=1$ the split is equal. For $w=1/2$ the drain receives three quarters, and for $w\to0$ it receives nearly everything. Every electron that crosses does so without reflection, yet the split is unequal. The condition for (8) concerns the whole bias window.

## What temperature adds

For a Fermi function $f$ at temperature $T$, compare $f$ with the step that is 1 below $\mu$ and 0 above. With $x=E-\mu$, the difference between the two is odd in $x$, so its integral vanishes. Its first moment is

$$2\int_0^\infty\frac{x\,dx}{e^{x/kT}+1}=2(kT)^2\left(1-\frac1{2^2}+\frac1{3^2}-\cdots\right)=2(kT)^2\frac{\pi^2}{12}=\frac{\pi^2(kT)^2}{6}.$$

The series follows from expanding the integrand in powers of $e^{-x/kT}$. Applying this to both reservoirs,

$$\int E(f_s-f_d)\,dE=\frac{\mu_s^2-\mu_d^2}{2}+\frac{\pi^2k^2}{6}(T_s^2-T_d^2).$$

Since $(\mu_s^2-\mu_d^2)/2-\mu_d\,eV=(eV)^2/2$, constant $\tau$ gives

$$Q_{d,s}=\frac{2\tau}{h}\left[\frac{(eV)^2}{2}\pm\frac{\pi^2k^2}{6}(T_s^2-T_d^2)\right],\tag{12}$$

with the upper sign for the drain. The second term is heat conducted from the hotter to the colder reservoir. At equal temperatures it vanishes and (8) survives, provided that $\tau$ is constant over the thermally widened window.

## Watching the energy in a finite chain

The bookkeeping can be followed in a system where no reservoir formula has been assumed. Take a chain of 701 sites without spin, with hopping amplitude $-1$ as the energy unit. Cut it near the middle, fill the levels of the left part below 0.9 and those of the right part below 0.3, then join the parts and solve the Schrödinger equation by diagonalization. Each potential is taken midway between the highest filled and the lowest empty level of its part. The rates come from straight-line fits between times 80 and 240, in units of $\hbar$ over the hopping energy. By then the switching transient has largely passed, and reflections from the far ends have not yet returned.

For the uniform chain, the left part gains $0.5001\,IV$ and the right part $0.5002\,IV$, both measured by (1). The unit $IV$ is here the particle rate from the transmission integral, without the spin factor, times $\mu_s-\mu_d$; the evolved particle rate agrees with that integral within 1%. The energy of the seven middle sites and their bonds changes at only $-0.0004\,IV$. These finite-chain values agree with equal heating and a passive conductor. No relaxation occurs in this calculation. It shows the excess energy being delivered, which a real reservoir then turns into heat.

For contrast, give the middle site the energy $\varepsilon=0.75$ and couple it to its neighbours with amplitude $-c$, where $c=0.4$. Let the wave be $e^{ikj}+re^{-ikj}$ on the left, $a$ on the middle site $j=0$ and $se^{ikj}$ on the right, with $E=-2\cos k$. The equations at the two neighbours give $ca=1+r=s$. The middle site obeys

$$(E-\varepsilon)a=-c\,(e^{-ik}+re^{ik}+se^{ik}).$$

Inserting $a=s/c$ and $r=s-1$ yields

$$s=\frac{2ic^2\sin k}{E-\varepsilon+2c^2e^{ik}},\qquad
\tau=|s|^2=\frac{c^4(4-E^2)}{[(1-c^2)E-\varepsilon]^2+c^4(4-E^2)} .$$

The transmission reaches 1 at $E=0.75/0.84\approx0.89$, near the top of the window. More carriers therefore cross in the upper half of the window than in the lower half. Numerical integration of (5) and (6) gives shares of 0.393 and 0.607 for source and drain, and the time evolution gives the same values to these digits. The third digit depends on the chain length: chains of 601 and 841 sites give source shares of about 0.395 and 0.392.

## A GaAs point contact

Consider a narrow constriction between two-dimensional electron reservoirs in GaAs. Its potential is a saddle: an inverted parabola along the current and an upright one across it. The two directions separate, and the transverse motion gives equally spaced mode thresholds $E_n$.

For the inverted parabola with curvature energy $\hbar\omega$, use a length unit in which the wave equation is $\psi''+(x^2+2\eta)\psi=0$, with $\eta=(E-E_n)/\hbar\omega$. Far to the right the transmitted wave is $t\,x^{i\eta-1/2}e^{ix^2/2}$. Continue it to negative $x$ along a large arc in the upper half plane. The factor $x^{i\eta-1/2}$ acquires $e^{i\pi(i\eta-1/2)}=-ie^{-\pi\eta}$. On the left, $e^{ix^2/2}$ is the reflected wave, so $|r|^2=e^{-2\pi\eta}|t|^2$. The incident wave is negligible where this continuation is made, and its size follows from $|r|^2+|t|^2=1$:

$$\tau_n(E)=\frac{1}{1+e^{-2\pi(E-E_n)/\hbar\omega}} .\tag{13}$$

The chosen values are a mode spacing of 6.0 meV, $\hbar\omega=1.5$ meV, a bias of 2.0 mV and a temperature of 1.0 K. The window is centred 2.8 meV above the first threshold, so it runs from 1.8 to 3.8 meV and lies on the first conductance plateau.

**Ideal mode.** The resistance is 12.906 kΩ, and

$$I=\frac{2.0\ \mathrm{mV}}{12.906\ \mathrm{k\Omega}}=155.0\ \mathrm{nA},\qquad IV=309.9\ \mathrm{pW}.$$

Each reservoir receives 155.0 pW, or 0.967 GeV/s. Since $9.67\times10^{11}$ electrons cross per second, the mean release on each side is 1.00 meV per electron, half of $eV$.

**Imperfect opening.** By (13), the first mode reflects a fraction $5\times10^{-4}$ at the lower edge of the window, and the second transmits $1\times10^{-4}$ at the upper edge. Integrating (5) and (6) numerically at 1 K with all relevant modes gives 154.94 pW in the source and 154.96 pW in the drain. The equal split is an excellent approximation here, though it is not exact.

**The same contact on a step.** Keep the bias and temperature, and move the first threshold to the middle of the window. The current falls to 77.5 nA. The source receives 44.3 pW and the drain 110.7 pW, which is 71% of the total. A sharp threshold at zero temperature would give 75% by (11). The smooth barrier lowers this share, because it lets some electrons through below threshold and reflects some above it. Temperature acts the other way for a sharp step: it spreads the window and gives more weight to energies far from $\bar E$.

## Weighing what was left out

**Reservoir heating** can raise the electron temperature noticeably. Let the lead between the constriction and a bath at $T_0$ have resistance $R$. Assume the Wiedemann-Franz law, with $\mathcal L=(\pi^2/3)(k/e)^2$, and no cooling by phonons. At fractional distance $u$ from the constriction, the heat flow is the deposited heat $Q$ plus the lead's own Joule heat up to that point:

$$-\frac{\mathcal L T}{R}\frac{dT}{du}=Q+I^2Ru .$$

Integrating from $u=0$, where $T=T_h$, to $u=1$, where $T=T_0$,

$$T_h^2=T_0^2+\frac{2QR+I^2R^2}{\mathcal L}.$$

For an electron density of $3\times10^{11}$ cm$^{-2}$, a mobility of $10^6$ cm²/Vs and a lead three times as long as it is wide, $R=62.4$ Ω. With $Q=155$ pW this gives $T_h=1.34$ K, a rise of about one third. The estimate treats the lead as diffusive and the heat as released close to the constriction. Here the mean free path is about 9 µm, and an electron 1 meV above the Fermi level travels several micrometres before it shares its energy with others. The lead must be much larger than these lengths; for a smaller one the result is only a rough guide. In a large lead, however, phonons can carry away much of the heat, and the temperature rise is then smaller than this estimate. If both sides warm equally, the drain share is 50.01%, still almost exactly one half. If just one warms, (12) moves 0.75 pW between them, about 0.5% of either heat.

**Voltage lost in the leads.** Two such leads have 1.0% of the contact's resistance. If the 2.0 mV is applied across the whole circuit, the voltage over the constriction is about 1% smaller and its heat about 2% smaller.

**Higher temperature.** At 4.2 K, with the other settings fixed, the drain share is 50.5%. The widened window reaches reflected energies below and the second mode above, and by (9) both raise the drain's share.

**Bias-induced barrier shift.** On the plateau, after a shift of 0.5 meV relative to the window in either direction, the drain share at 1 K is still within 0.03 percentage points of 50%. On the step the same shift matters much more: the drain share goes from 71% to about 81% if the threshold moves up, and to about 61% if it moves down. Interactions beyond the average potential, which can change the transmission of real contacts near a threshold, are also left out. The step example therefore shows the direction of the effect and does not predict the share in a particular device.

**Scattering inside the constriction.** For a length of 200 nm, an effective mass of 0.067 electron masses and the speed of an electron 2.8 meV above threshold, the transit time is 4% of the relaxation time inferred from the mobility. The electron moves faster away from the top of the barrier, so this transit time is too long: with the inverted parabola over the whole length, the ratio is about 3%. The parabola cannot extend quite that far, since it would give a kinetic energy of 12.7 meV at the ends, above the reservoir Fermi energy of 10.7 meV, but limiting the energy to that value leaves the ratio at about 3%. The ratio is a gauge of scattering, not a calculated phonon-emission rate. Any energy given to the lattice inside the constriction would be heat released there instead of in the reservoirs. Optical-phonon emission needs roughly 36 meV, 18 times the energy $eV$ available to an electron at low temperature.

**Degeneracy.** The reservoirs have a Fermi energy of 10.7 meV, 124 times $kT$ at 1 K, so treating them as degenerate is well justified.

These parameters are round values in the rough range of gate-defined GaAs point contacts at low temperature. Such a device strains the assumption that the reservoirs stay at the bath temperature. Without phonon cooling the electron temperature rises by about a third in this estimate, but the equal split hardly changes. The split changes far more when gate tuning moves a threshold into the middle of the bias window, as in the example on the step. A larger bias also disturbs it: with the window's centre held fixed, $\mu_d$ meets the first threshold at 5.6 mV, where the drain share at 1 K is about 52%. At a metal-semiconductor contact with a barrier whose transmission rises with energy, (9) likewise puts more heat on the side that receives the electrons, provided that transport through the barrier is elastic and the two sides have equal temperatures. The imbalance there can be far larger than in the point contact. If the electrons must pass over a barrier whose top lies above $\mu_s$, those that cross have $E>\mu_s$, so $q_s$ is negative: the emitting side is cooled and the receiving side gets more than $IV$, while the sum (7) is unchanged.
